# Wafer Curvature Beneath a Small Central Stressed Film

**Q.** Stoney's formula turns the curvature of a coated wafer into the stress of its film. Suppose the film covers only a small disk at the centre, and I measure the curvature inside that disk. There the wafer carries the same film as a fully coated one. Why should the formula not hold?

**A.** Because the curvature at a point depends on more than the film at that point. The bare wafer around the disk has to bend too, and it resists. To see by how much, let us fix the model.

The wafer is an isotropic elastic disk of radius $R$ and thickness $h$, with Young's modulus $E$, Poisson ratio $\nu$ and a free edge. The film has thickness $t$, covers $r<a$ on the top face, and carries the same tensile stress $\sigma_f$ in every in-plane direction. Tension is positive. I take $t\ll h\ll a$, deflections small compared with $h$, and a film too thin to add stiffness. The height $w(r)$ is measured upward and its slope is $\phi=w'$, so positive curvature means concave on the film side.

**Q.** Then start with the load. Does the film not pull on the wafer everywhere it touches it?

**A.** Not in this model. Let $f=\sigma_f t$ be the film force per unit length. Radial balance of a film element requires a shear traction from the wafer of size

$$\frac{dN_r^f}{dr}+\frac{N_r^f-N_\theta^f}{r},$$

where $N_r^f$ and $N_\theta^f$ are the film's radial and hoop forces per length. Both equal $f$, so the traction vanishes inside the disk. At the film edge the force drops from $f$ to zero. The film just inside pulls the edge inward, and the wafer must hold it back. By reaction, the wafer feels an inward ring force $f$ per length at $r=a$, and nothing else.

This force acts at height $h/2$ above the mid-plane. It is equivalent to the same force in the mid-plane plus a couple per length

$$M_0=\frac{fh}{2}.$$

**Q.** So the film inside the ring does nothing, yet you will want it in your moment equation. How do you avoid counting it twice?

**A.** By taking the moment of film and wafer together. With $u$ the radial displacement of the mid-plane, the strains at height $z$ are

$$\varepsilon_r=u'-z\phi',\qquad \varepsilon_\theta=\frac{u}{r}-z\frac{\phi}{r}.$$

The minus signs say that an upward-concave plate is compressed at its top. The wafer stress is $\sigma_r=E(\varepsilon_r+\nu\varepsilon_\theta)/(1-\nu^2)$. I define the moment per length as $M_r=-\int z\,\sigma_r\,dz$, which makes it positive for positive curvature. The parts with $u$ drop out because $\int z\,dz=0$ over the wafer, and $\int z^2dz=h^3/12$. The film adds $-(h/2)f=-M_0$ where it is present. Hence

$$M_r=D\left(\phi'+\nu\frac{\phi}{r}\right)-M_0\,\Theta,\qquad M_\theta=D\left(\frac{\phi}{r}+\nu\phi'\right)-M_0\,\Theta,$$

$$D=\frac{Eh^3}{12(1-\nu^2)},$$

with $\Theta=1$ for $r<a$ and $\Theta=0$ outside. The film now belongs to the body whose balance I write, so its edge force is internal and must not be added again.

**Q.** And the balance itself?

**A.** Take a small wedge element of angle $d\theta$ between $r$ and $r+dr$. The moments on its two curved faces differ by $(rM_r)'\,dr\,d\theta$. Those on its two straight faces are inclined to each other by $d\theta$ and leave $M_\theta\,dr\,d\theta$. No transverse load acts, so no shear force crosses any circle, and

$$(rM_r)'=M_\theta .$$

Within either region $M_0\Theta$ is constant. Inserting the moments gives

$$D(\phi'+r\phi''+\nu\phi')-M_0\Theta=D\left(\frac{\phi}{r}+\nu\phi'\right)-M_0\Theta .$$

The terms with $\nu$ and with $M_0$ cancel. Dividing by $Dr$,

$$\phi''+\frac{\phi'}{r}-\frac{\phi}{r^2}=0 .$$

A trial $\phi=r^n$ requires $n(n-1)+n-1=n^2-1=0$, so $n=\pm1$. At the centre the slope must be finite, which leaves

$$\phi=\kappa r\ \ (r<a),\qquad \phi=Ar+\frac{ba^2}{r}\ \ (r>a).$$

Under the film the radial curvature $\phi'$ and the hoop curvature $\phi/r$ are both $\kappa$. The wafer there is a shallow spherical cap, as Stoney's formula assumes. It remains to find which one.

**Q.** You have three constants. What fixes them?

**A.** Two conditions at the film edge and one at the wafer edge. The slope is continuous at $a$, since a kink would need infinite curvature:

$$\kappa=A+b .$$

The total moment $M_r$ is continuous there, because no outside couple acts. Outside the film $\phi'=A-ba^2/r^2$ and $\phi/r=A+ba^2/r^2$, so

$$M_r=D\left[(1+\nu)A-(1-\nu)\frac{ba^2}{r^2}\right]\quad(r>a).$$

Inside, $M_r=D(1+\nu)\kappa-M_0$. Equating the two at $r=a$ and using $\kappa=A+b$,

$$D(1+\nu)(A+b)-M_0=D(1+\nu)A-D(1-\nu)b .$$

The terms in $A$ cancel, and $(1+\nu)+(1-\nu)=2$, so

$$b=\frac{M_0}{2D}.$$

At the free edge $M_r(R)=0$, which gives

$$A=b\,\frac{1-\nu}{1+\nu}\,\frac{a^2}{R^2}.$$

Therefore

$$\kappa=\frac{M_0}{2D}\left[1+\frac{1-\nu}{1+\nu}\,\frac{a^2}{R^2}\right].$$

**Q.** Before you compare this with Stoney, show me that your model contains his formula.

**A.** If the film reaches the wafer edge, there is no outer region. The free edge then requires $D(1+\nu)\kappa-M_0=0$, so

$$\kappa_{\rm St}=\frac{M_0}{D(1+\nu)}=\frac{\sigma_f t h}{2}\,\frac{12(1-\nu^2)}{Eh^3(1+\nu)}=\frac{6\sigma_f t(1-\nu)}{Eh^2}.$$

That is Stoney's value. Dividing the curvature of the partly covered wafer by it multiplies the bracket by $(1+\nu)/2$:

$$\frac{\kappa}{\kappa_{\rm St}}=\frac{1+\nu}{2}+\frac{1-\nu}{2}\,\frac{a^2}{R^2}.$$

At $a=R$ the right side is 1. For $a\ll R$ it tends to $(1+\nu)/2$, and the correction falls as the covered fraction of the area.

**Q.** The algebra is short enough to follow, but I would like to see where the missing curvature went.

**A.** Look at the moment in the bare wafer at the film edge when $R\gg a$. Then $A\to0$ and $b\to\kappa$, so $M_r=-D(1-\nu)\kappa$. The surround pushes back against the rotation of the film edge. The couple $M_0$ has to bend the disk and turn the surround:

$$M_0=\underbrace{D(1+\nu)\kappa}_{\text{disk}}+\underbrace{D(1-\nu)\kappa}_{\text{surround}}=2D\kappa .$$

In the fully covered wafer the second term is missing.

The two stiffnesses depend on $\nu$ in opposite ways. For $\nu=0$ they are equal, and half of Stoney's curvature remains. For $\nu=1/2$ the disk is three times as stiff as the surround, and three quarters remains.

**Q.** That troubles me. The surround is bare and as large as I like, yet its stiffness stays finite. And what shape does it take?

**A.** A wider surround adds material where the slope has already decayed as $1/r$, so its resistance converges. Just outside the film the curvatures are

$$\phi'=A-b,\qquad \frac{\phi}{r}=A+b=\kappa .$$

The hoop curvature is continuous, because it is set by the slope. The radial curvature jumps by $-2b=-M_0/D$ and changes sign if $a<R$ and $\nu\ge0$, since then $A<b$. For $R\to\infty$ the two curvatures outside are equal and opposite at every radius. The bare wafer is a saddle surface with zero mean curvature, although its height still rises outward.

**Q.** Then Stoney's formula is simply wrong for partial coverage?

**A.** It fails for the local curvature, but it survives for an average. The mean curvature at a point is $\tfrac12(\phi'+\phi/r)=(r\phi)'/(2r)$. Its average over the wafer is

$$\frac{1}{\pi R^2}\int_0^R\frac{(r\phi)'}{2r}\,2\pi r\,dr=\frac{\phi(R)}{R}.$$

From the outer solution,

$$\frac{\phi(R)}{R}=A+b\frac{a^2}{R^2}=b\frac{a^2}{R^2}\left[\frac{1-\nu}{1+\nu}+1\right]=\frac{2b}{1+\nu}\,\frac{a^2}{R^2}=\kappa_{\rm St}\frac{a^2}{R^2}.$$

The averaged curvature is Stoney's value times the covered fraction. What the surround does is to spread the bending: the film region gets more than this average, but less than $\kappa_{\rm St}$.

**Q.** Give me numbers for a wafer I could hold.

**A.** Take fused silica, SiO2 glass, because it is isotropic as the derivation requires. Rough typical values are $E=72$ GPa and $\nu=0.17$. Let $R=50$ mm, $h=500$ µm, $a=10$ mm, $t=200$ nm and $\sigma_f=300$ MPa. Then

$$f=(300\times10^6)(200\times10^{-9})=60\ {\rm N/m},$$

$$M_0=60\times250\times10^{-6}=0.0150\ {\rm N}.$$

The unit is N because this is a couple per length. With $D=0.7723$ N m,

$$\kappa_{\rm St}=\frac{0.0150}{0.7723\times1.17}=0.0166\ {\rm m^{-1}},\qquad b=\frac{0.0150}{2\times0.7723}=0.00971\ {\rm m^{-1}},$$

$$A=0.00971\times\frac{0.83}{1.17}\times0.04=0.000276\ {\rm m^{-1}}.$$

The curvature under the film is $\kappa=A+b=0.00999$ m$^{-1}$, a radius of 100 m instead of Stoney's 60 m. The ratio is $0.585+0.0166=0.602$: the limit plus the finite-wafer term.

If you put this local curvature into Stoney's formula, you infer $0.602\times300\approx180$ MPa, which is 40 % below the true stress. To recover the stress, divide by the full ratio. In the limit $a\ll R$ this amounts to

$$\sigma_f=\frac{Eh^2\kappa}{3t(1-\nu^2)} .$$

Used here, where $a/R=0.2$, the limiting form would give $300\times0.602/0.585\approx309$ MPa, about 3 % too high.

**Q.** My instrument reports the bow from centre to edge, not a local curvature. What would it show?

**A.** Integrate the slope through both regions:

$$w(R)-w(0)=\frac{\kappa a^2}{2}+\frac{A(R^2-a^2)}{2}+ba^2\ln\frac{R}{a}.$$

The terms are 0.50, 0.33 and 1.56 µm, in total 2.39 µm. With the same film over the whole wafer the bow would be $\kappa_{\rm St}R^2/2=20.75$ µm. The bow ratio, 0.115, is neither the curvature ratio 0.602 nor the covered fraction 0.04. Most of this bow comes from the logarithmic term, the rise of the bare surround, so a single number for bow cannot be converted to stress without knowing the film's size.

**Q.** All this rests on plate theory. A force concentrated on a ring at the surface is hardly what plate theory was made for.

**A.** The objection is fair, and it limits the word "small". The disk must be small against the wafer's radius but large against its thickness. I compared the formula with a finite-element solution for a three-dimensional elastic wafer, loaded by the ring force on its top face. The curvature was taken from the height of the mid-plane at the centre and at half the film radius.

For $a=10$ mm, or $a/h=20$, solid and plate both give 0.602. For the five film radii from $5h$ up to full coverage, agreement within 0.5 % of the plate value was tested and found. At $a=2h$ the two still agree closely, 0.5851 against 0.5852. At $a=h$ the solid gives 0.602 and the plate 0.585, so for a curvature taken in this way the plate value is about 3 % low. The departure is not uniform under so small a film, and it is smaller at the very centre. The equality of this 0.602 with the one above is a coincidence of two different corrections.

A natural reading is that the disturbance near the ring dies out within about one wafer thickness, but I have not derived that decay here. Nor do these numbers describe the top face, which is what a measurement from the film side reads. I have not calculated the curvature of that face for such small films. The limit is therefore to be taken as $a/R\to0$ with $a/h$ still large.

**Q.** You also dropped the mid-plane force $f$ after moving the ring force down. Does it do nothing?

**A.** In linear theory stretching and bending are separate, so it does not change $\kappa$. It does leave a tension that matters at larger deflections. With $C=Eh/(1-\nu^2)$, the total in-plane forces are

$$N_r=C\left(u'+\nu\frac{u}{r}\right)+f\Theta,\qquad N_\theta=C\left(\frac{u}{r}+\nu u'\right)+f\Theta,$$

and balance reads $(rN_r)'=N_\theta$. This is the bending problem again, with $\phi\to u$, $D\to C$ and $M_0\to-f$, and with the same edge conditions. So under the film $u=cr$ with

$$c=-\frac{f}{2C}\left[1+\frac{1-\nu}{1+\nu}\,\frac{a^2}{R^2}\right],$$

$$N_r=f+C(1+\nu)c=f-\frac f2\left[(1+\nu)+(1-\nu)\frac{a^2}{R^2}\right]=\frac{f(1-\nu)}{2}\left(1-\frac{a^2}{R^2}\right).$$

For the example this is 23.9 N/m. A tension $N$ adds a term $N\phi$ to the bending balance, whose own terms are of order $D\phi/a^2$. Their ratio is $Na^2/D=0.0031$, so the effect should be small. Integrating the plate equations with the von Kármán large-deflection terms lowers the central curvature by 0.15 % of its linear value.

This is not a licence for thin wafers. At fixed $f$ and $a$, reducing $h$ from 500 to 100 µm divides $D$ by 125 and raises the ratio to about 0.39. The linear result can then no longer be trusted without a new calculation.

**Q.** Suppose the film does not end in a sharp step but has a tapered edge. Does the result change?

**A.** Build the taper from thin disks of different radii $a_i$, stacked on each other, each with its own couple $M_i$. The linear theory lets their curvatures add. At a point covered by all of them,

$$\kappa=\sum_i\frac{M_i}{2D}\left[1+\frac{1-\nu}{1+\nu}\frac{a_i^2}{R^2}\right].$$

For $a_i\ll R$ this is $M_0/(2D)$, with $M_0$ the total couple of the full-thickness film. The taper does not alter the limiting curvature on the plateau, provided that the film stays centred and its stress remains uniform and equal in all directions. Relaxation near the edge that is equal in both directions acts like a taper. Relaxation of the radial stress alone breaks the last condition: for a film of radius 3 mm on the wafer of the example, a radial stress falling linearly to zero over the outer 0.3 mm, with the hoop stress kept, raises the central ratio from 0.586 to 0.617.

**Q.** Then how close is your example to a measurement?

**A.** I can put numbers on three neglected effects for this wafer and film. Two are slight. The third is not.

Large deflection was the first. The second is film stiffness. If 300 MPa is the stress the film would have on a rigid wafer, and its biaxial modulus is 150 GPa, the bending and shrinking of the wafer relax it to 299.5 MPa. That lowers the curvature by 0.17 %. The film's own half-thickness lengthens the lever arm by $t/h=0.04$ %, and the net change is $-0.13$ %.

The third is gravity. Support the wafer at its edge, with weight per area $q=\rho gh$ and rough density $\rho=2200$ kg/m³. The load inside radius $r$ is carried by a shear force $q\pi r^2/(2\pi r)=qr/2$ per length. The moment is largest at the centre and falls outward, so the balance becomes $(rM_r)'-M_\theta=-qr^2/2$, or

$$\phi''+\frac{\phi'}{r}-\frac{\phi}{r^2}=-\frac{qr}{2D}.$$

A term $pr^3$ gives $(6+3-1)pr=8pr$ on the left, so $p=-q/(16D)$ and $\phi=\kappa_gr-qr^3/(16D)$. Since $r^3$ contributes $(3+\nu)r^2$ to $\phi'+\nu\phi/r$, the condition $M_r(R)=0$ yields

$$\kappa_g=\frac{qR^2(3+\nu)}{16D(1+\nu)}=0.0059\ {\rm m^{-1}} .$$

This is 59 % of the film's curvature, and the sag of 6.0 µm exceeds the film's bow of 2.4 µm. In the linear regime the two shapes add, so subtracting the shape measured before deposition, on the same support, removes the sag. If the sag is left in, the reading does not measure the film stress alone.

A silicon wafer cut parallel to a cube face of the crystal breaks another assumption, isotropy in the plane. Its Poisson ratio depends on direction, and I have not calculated how far this moves the factor.

**Q.** One last doubt. The example uses one Poisson ratio and one film size. Could the agreement be luck?

**A.** The plate equations were also integrated numerically out to the free edge. The integration started at $r=a/1000$ with a slope proportional to $r$, and did not use the solved form of $\phi$ beyond that point. This was done for $\nu=0$, 0.17, 0.30 and 0.45 and for $a/R=0.5$, 0.2 and 0.01. In all twelve cases the curvature ratio matched the formula to within $10^{-6}$. At $a/R=0.01$ it lay within $10^{-4}$ of $(1+\nu)/2$ for each $\nu$. That tests the solution of the plate equations; the three-dimensional wafer tests the equations themselves, though only for $\nu=0.17$. The values for the example are collected in the numerical output below.

## Numbers as computed

```
INPUTS (rough typical values, fused silica)
Young's modulus of wafer: 72 GPa
Poisson ratio of wafer: 0.17
density of wafer: 2200 kg/m3
wafer radius: 50 mm
wafer thickness: 500 um
film radius: 10 mm
film thickness: 200 nm
film stress: 300 MPa
film biaxial modulus: 150 GPa
RESULTS
film force per length f: 60.0 N/m
film couple per length M0: 15.00 mN
bending stiffness D: 0.7723 N m
Stoney curvature: 0.01660 1/m
Stoney radius of curvature: 60.2 m
limit (1+nu)/2: 0.5850
finite-wafer addition: 0.0166
ratio to Stoney, this film: 0.6016
curvature under film: 0.00999 1/m
radius of curvature under film: 100.1 m
coefficient b: 0.00971 1/m
coefficient A: 0.000276 1/m
radial curvature just outside: -0.00944 1/m
hoop curvature just outside: 0.00999 1/m
bow, centre to film edge: 0.499 um
bow, centre to wafer edge: 2.393 um
bow if fully covered: 20.75 um
stress misread by Stoney: 180.5 MPa
THREE-DIMENSIONAL SOLID: curvature / Stoney, and plate formula
a =  0.5 mm, a/h =   1.0: 0.6019, 0.5850
a =  1.0 mm, a/h =   2.0: 0.5851, 0.5852
a =  2.5 mm, a/h =   5.0: 0.5860, 0.5860
a =  5.0 mm, a/h =  10.0: 0.5891, 0.5891
a = 10.0 mm, a/h =  20.0: 0.6016, 0.6016
a = 20.0 mm, a/h =  40.0: 0.6514, 0.6514
a = 50.0 mm, a/h = 100.0: 1.0000, 1.0000
bow to wafer edge, solid: 2.393 um
NEGLECTED EFFECTS
film stiffness, curvature change: -0.126 %
film stress after relaxation: 299.50 MPa
net tension under film: 23.90 N/m
tension number N a^2/D: 0.00310
large deflection, centre change: -0.1547 %
gravity curvature, edge support: 0.00591 1/m
gravity / film curvature: 0.592
gravity sag, solid: 6.03 um
```
